\section*{Recursion method for a local density of states: solutions}

\subsection*{Premises and conventions}

The Hamiltonian $H$ is real, symmetric and bounded in an orthonormal basis of atomic orbitals. It describes one configuration of a solid, so random on-site energies or random hopping integrals are fixed numbers in it, and no lattice periodicity is used in parts (a) to (d). An average over disorder is taken afterwards, over the Green's functions of the single configurations. The starting orbital $|0\rangle$ has unit norm. Its Green's function is
\begin{equation}
G_{00}(E)=\langle 0|(E-H)^{-1}|0\rangle ,\qquad \operatorname{Im}E>0 ,
\label{eq:def}
\end{equation}
and for real energies it means the limit $E+i0^{+}$. The local density of states, for one orbital and one spin direction, is $n_0(E)=-\operatorname{Im}G_{00}(E+i0^{+})/\pi$.

\subsection*{(a) Show that $H$ becomes tridiagonal in a basis grown from $|0\rangle$. (5 marks)}

Set $|w_0\rangle=|0\rangle$ and $|w_{-1}\rangle=0$, and build further vectors by
\begin{equation}
|w_{n+1}\rangle=(H-a_n)|w_n\rangle-b_n^2|w_{n-1}\rangle ,
\label{eq:rec}
\end{equation}
with the coefficients
\begin{equation}
a_n=\frac{\langle w_n|H|w_n\rangle}{\langle w_n|w_n\rangle},\qquad
b_n^2=\frac{\langle w_n|w_n\rangle}{\langle w_{n-1}|w_{n-1}\rangle}\quad(n\ge 1).
\label{eq:coef}
\end{equation}
The sign convention is $b_n>0$. The construction stops if a vector vanishes.

The vectors are mutually orthogonal. The proof is by induction: let $w_0,\dots,w_n$ be orthogonal, and take the overlap of $w_{n+1}$ with each of them.

\emph{Overlap with $w_n$.} The last term of \eqref{eq:rec} drops out, and the choice of $a_n$ makes the rest zero.

\emph{Overlap with $w_{n-1}$.} The term with $a_n$ drops out. Since $H$ is symmetric, it may act to the left, where \eqref{eq:rec} gives $H|w_{n-1}\rangle=|w_n\rangle+a_{n-1}|w_{n-1}\rangle+b_{n-1}^2|w_{n-2}\rangle$. Hence
\begin{equation}
\langle w_{n-1}|w_{n+1}\rangle=\langle w_n|w_n\rangle-b_n^2\langle w_{n-1}|w_{n-1}\rangle=0 .
\end{equation}

\emph{Overlap with $w_m$, $m\le n-2$.} The vector $H|w_m\rangle$ is a combination of $w_{m-1}$, $w_m$ and $w_{m+1}$. Each of these is orthogonal to $w_n$, and $w_m$ is orthogonal to $w_{n-1}$, so the overlap is zero.

This completes the induction. Now normalise, $|u_n\rangle=|w_n\rangle/\|w_n\|$. Because $b_n=\|w_n\|/\|w_{n-1}\|$, equation \eqref{eq:rec} becomes
\begin{equation}
H|u_n\rangle=b_{n+1}|u_{n+1}\rangle+a_n|u_n\rangle+b_n|u_{n-1}\rangle .
\label{eq:tri}
\end{equation}
In the basis $u_n$ the Hamiltonian is therefore a tridiagonal matrix $J$, with $a_n$ on the diagonal and $b_n$ beside it. It has the form of a chain whose first site is the starting orbital.

\subsection*{(b) Derive the continued fraction. (4 marks)}

By \eqref{eq:tri} the closed span of the $u_n$ is mapped into itself by $H$. Since $H$ is symmetric, the orthogonal complement is mapped into itself too. The vector $(E-H)^{-1}|0\rangle$ thus stays in the span, and $H$ may be replaced by $J$ in \eqref{eq:def}.

Let $J_n$ be the chain that remains when the sites $0,\dots,n-1$ are removed, and let $G_n(E)=\langle u_n|(E-J_n)^{-1}|u_n\rangle$ be the Green's function at its first site. Then $G_0=G_{00}$. To find $G_n$, solve $(E-J_n)x=u_n$, whose first component is $x_n=G_n$. The first row reads
\begin{equation}
(E-a_n)x_n-b_{n+1}x_{n+1}=1 .
\label{eq:row}
\end{equation}
The other rows form an equation for the shorter chain, $(E-J_{n+1})x'=b_{n+1}x_n u_{n+1}$, where $x'$ holds the components from $n+1$ onwards. Its first component is $x_{n+1}=b_{n+1}G_{n+1}x_n$. Insertion in \eqref{eq:row} gives
\begin{equation}
G_n(E)=\frac{1}{E-a_n-b_{n+1}^2G_{n+1}(E)} .
\label{eq:step}
\end{equation}
Repeated use from $n=0$ yields
\begin{equation}
G_{00}(E)=\cfrac{1}{E-a_0-\cfrac{b_1^2}{E-a_1-\cfrac{b_2^2}{E-a_2-\cdots}}} .
\label{eq:cf}
\end{equation}
The inverses exist for $\operatorname{Im}E>0$ because each $J_n$ is real, symmetric and bounded. The step \eqref{eq:step} holds for finite and for infinite chains.

\subsection*{(c) How many moments do $N$ levels fix? (4 marks)}

The moments of the local density of states are $\mu_k=\langle 0|H^k|0\rangle=(J^k)_{00}$. Written as a sum of products of matrix elements, $\mu_k$ counts the closed walks of $k$ steps on the chain that start and end at site 0. A step is either a hop, with weight $b_n$, or a stay, with weight $a_n$.

A walk that crosses the link $b_n$ needs $n$ hops out and $n$ hops back, so $b_n$ enters first in $\mu_{2n}$. A walk that stays once at site $n$ needs one step more, so $a_n$ enters first in $\mu_{2n+1}$. There is one such shortest walk in each case, and therefore
\begin{align}
\mu_{2n}&=b_1^2b_2^2\cdots b_n^2+(\text{terms in earlier coefficients}),\label{eq:even}\\
\mu_{2n+1}&=b_1^2b_2^2\cdots b_n^2\,a_n+(\text{terms in earlier coefficients}).\label{eq:odd}
\end{align}
The first cases are
\begin{equation}
\mu_1=a_0,\qquad \mu_2=a_0^2+b_1^2,\qquad \mu_3=a_0^3+2a_0b_1^2+a_1b_1^2 .
\end{equation}
Let $N$ levels mean the coefficients $a_0,\dots,a_{N-1}$ and $b_1,\dots,b_{N-1}$. They fix $\mu_0,\dots,\mu_{2N-1}$, which are $2N$ moments when the normalisation $\mu_0=1$ is counted. Conversely, as long as the $b_n$ do not vanish, \eqref{eq:even} and \eqref{eq:odd} can be solved in turn, so these moments fix the $N$ levels.

\subsection*{(d) Close the fraction for a single band. (7 marks)}

\emph{Limits of the coefficients.} Let the essential spectrum of $J$ be one interval $[E_{\mathrm b},E_{\mathrm t}]$, and let the local density of states be positive almost everywhere in it. Under these conditions the Denisov--Rakhmanov theorem states that the coefficients converge, $a_n\to a$ and $b_n\to b$, with
\begin{equation}
a=\frac{E_{\mathrm t}+E_{\mathrm b}}{2},\qquad b=\frac{E_{\mathrm t}-E_{\mathrm b}}{4}.
\label{eq:ab}
\end{equation}
Thus $a$ is the band centre and $b$ is a quarter of the band width.

\emph{The constant tail.} Replace all coefficients beyond the $N$ computed levels by their limits. The remaining chain is then unchanged when its first site is removed. Its Green's function $t(E)$ stands on both sides of \eqref{eq:step}:
\begin{equation}
t=\frac{1}{E-a-b^2t}\quad\Longrightarrow\quad b^2t^2-(E-a)t+1=0 .
\label{eq:quad}
\end{equation}
The two roots have the product $1/b^2$. A Green's function falls off as $1/E$ at large $|E|$, so the other root grows as $E/b^2$. The decaying root is
\begin{equation}
t(E)=\frac{E-a-\sqrt{(E-a)^2-4b^2}}{2b^2},
\label{eq:t}
\end{equation}
where the square root means $\sqrt{E-a-2b}\,\sqrt{E-a+2b}$ with principal branches, which tends to $E-a$ at large $|E|$. The radicand has its zeros at the real points $a\pm2b$. The two roots therefore do not meet in the upper half plane, and the choice made at large $|E|$ holds throughout it.

\emph{Inside the band.} For real $E$ with $|E-a|<2b$, the first factor of the square root becomes $i\sqrt{2b-(E-a)}$ in the limit $E+i0^{+}$, and the second is real. Hence
\begin{equation}
t(E)=\frac{E-a-i\sqrt{4b^2-(E-a)^2}}{2b^2},\qquad
-\frac{\operatorname{Im}t}{\pi}=\frac{\sqrt{4b^2-(E-a)^2}}{2\pi b^2}.
\label{eq:tin}
\end{equation}
The density of the tail is a semi-ellipse between $a-2b$ and $a+2b$, in agreement with \eqref{eq:ab}. With $E=a-2b\cos\varphi$ its integral is
\begin{equation}
\int_{a-2b}^{a+2b}\frac{\sqrt{4b^2-(E-a)^2}}{2\pi b^2}\,dE
=\frac{2}{\pi}\int_0^{\pi}\sin^2\varphi\,d\varphi=1 ,
\end{equation}
as the normalisation of a Green's function requires.

\emph{The terminated fraction.} For $N=3$ the result is
\begin{equation}
G_{00}(E)=\cfrac{1}{E-a_0-\cfrac{b_1^2}{E-a_1-\cfrac{b_2^2}{E-a_2-b^2t(E)}}} .
\label{eq:term}
\end{equation}
By part (c) the replacement leaves $\mu_0,\dots,\mu_{2N-1}$ unchanged. The first moment that can change is $\mu_{2N}$, by $b_1^2\cdots b_{N-1}^2(b^2-b_N^2)$.

\emph{Sign of the density.} For real $E$ the imaginary part of $1/G_n$ is $-b_{n+1}^2\operatorname{Im}G_{n+1}$ by \eqref{eq:step}. Since $\operatorname{Im}G_n=-|G_n|^2\operatorname{Im}(1/G_n)$,
\begin{equation}
\operatorname{Im}G_n=b_{n+1}^2|G_n|^2\operatorname{Im}G_{n+1} .
\end{equation}
Applied three times to \eqref{eq:term}, with \eqref{eq:tin} at the end, this gives
\begin{equation}
n_0(E)=\frac{\sqrt{4b^2-(E-a)^2}}{2\pi}\;b_1^2b_2^2\,|G_0G_1G_2|^2 .
\label{eq:flux}
\end{equation}
The density is positive inside the band. Outside the band $t$ is real, so $n_0$ is zero there except at a zero of the denominator of \eqref{eq:term}, where it has a delta peak.

\subsection*{(e) Evaluate $n_0$ for a surface site of an fcc nickel $d$-band model. (10 marks)}

\emph{Geometry.} In units of half the cube edge, the atoms sit at integer points $(x,y,z)$ with $x+y+z$ even. The crystal fills $z\ge0$ and ends in a (001) surface at $z=0$. The site at the origin has four neighbours in the surface, $(\pm1,\pm1,0)$, and four below it, $(\pm1,0,1)$ and $(0,\pm1,1)$.

\emph{Orbitals and hopping.} A $d$ orbital is represented by a real, symmetric, traceless $3\times3$ matrix $Q$, with angular function proportional to $\mathbf r\cdot Q\mathbf r$ and inner product $\operatorname{tr}(QQ')$. The model couples nearest neighbours. Along a bond with unit vector $\mathbf n$ it gives the $\sigma$ component the integral $V_\sigma$, the two $\pi$ components the integral $V_\pi$, and the $\delta$ components zero:
\begin{equation}
h_{\mathbf n}Q=\tfrac32V_\sigma(\mathbf n\cdot Q\mathbf n)\left(\mathbf n\mathbf n^{T}-\tfrac13\mathbf 1\right)
+V_\pi\left(\mathbf n\mathbf v^{T}+\mathbf v\mathbf n^{T}\right),
\label{eq:hop}
\end{equation}
where $\mathbf v=Q\mathbf n-(\mathbf n\cdot Q\mathbf n)\mathbf n$. The assumed integrals are $V_\sigma=-0.5$ eV and $V_\pi=0.25$ eV. All on-site energies are assumed equal, at the surface as in the bulk, and define the zero of energy.

\emph{First level.} The starting orbital is $d_{xy}$, with $Q_0=(\hat{\mathbf x}\hat{\mathbf y}^{T}+\hat{\mathbf y}\hat{\mathbf x}^{T})/\sqrt2$. As $H$ has no on-site element, $a_0=0$. Then $b_1^2=\mu_2$ is the sum of $\|h_{\mathbf n}Q_0\|^2$ over the eight neighbours.

For a bond in the surface, $Q_0\mathbf n=\pm\mathbf n/\sqrt2$. So $\mathbf v=0$, and the squared norm is $\tfrac94V_\sigma^2\cdot\tfrac12\cdot\tfrac23=\tfrac34V_\sigma^2$. For a bond to the second layer, $\mathbf n\cdot Q_0\mathbf n=0$ and $|\mathbf v|^2=\tfrac14$, and the squared norm is $2V_\pi^2|\mathbf v|^2=\tfrac12V_\pi^2$. Hence
\begin{equation}
b_1^2=3V_\sigma^2+2V_\pi^2=0.875\ \mathrm{eV}^2,\qquad b_1=0.935\ \mathrm{eV}.
\end{equation}

\emph{Further levels.} Each application of $H$ moves an amplitude by at most one bond, so $w_2$ lies within two hops of the origin. The cluster of all atoms with $|x|\le2$, $|y|\le2$ and $0\le z\le2$ contains these atoms and the bonds between them. It therefore gives the same $a_0$, $b_1$, $a_1$, $b_2$ and $a_2$ as the semi-infinite crystal. Equations \eqref{eq:rec} and \eqref{eq:coef} with the hopping \eqref{eq:hop} yield
\begin{equation}
a_1=-0.125\ \mathrm{eV},\qquad b_2=0.852\ \mathrm{eV},\qquad a_2=-0.494\ \mathrm{eV}.
\end{equation}

\emph{Band edges.} The bulk levels at the zone-boundary point X, with wave vector $(0,0,\pi)$ in the inverse of the length unit, follow from a sum over twelve bonds. The phase is $+1$ for the four bonds in an $xy$ plane and $-1$ for the other eight. By \eqref{eq:hop}, the diagonal element of $d_{xy}$, $d_{yz}$ or $d_{zx}$ is $\tfrac34V_\sigma$ for a bond in the plane of the orbital and $\tfrac12V_\pi$ for a bond in another coordinate plane. The sum is unchanged by the reflections of $x$, $y$ and $z$. The three orbitals differ in their parities from each other and from the remaining two, so they do not mix. Their levels are
\begin{equation}
E_{xy}=3V_\sigma-4V_\pi=-2.50\ \mathrm{eV},\qquad E_{yz}=E_{zx}=-3V_\sigma=1.50\ \mathrm{eV}.
\end{equation}
The model takes these values as the band edges, $E_{\mathrm b}=-2.5$ eV and $E_{\mathrm t}=1.5$ eV. It is assumed that no bulk level lies outside them and that the conditions of part (d) hold. From \eqref{eq:ab},
\begin{equation}
a=-0.500\ \mathrm{eV},\qquad b=1.00\ \mathrm{eV}.
\end{equation}

\emph{Evaluation.} The energy asked for is $E=0.5$ eV, which lies inside the band. Equation \eqref{eq:tin} gives the tail, and \eqref{eq:step} is then applied from the bottom of the fraction upwards. In units of $\mathrm{eV}^{-1}$,
\begin{align}
t&=0.500-0.866\,i, & G_2&=0.497-0.871\,i,\\
G_1&=0.563-1.35\,i, & G_{00}&=0.00502-0.849\,i .
\end{align}
The local density of states of the surface $d_{xy}$ orbital is
\begin{equation}
n_0(0.5\ \mathrm{eV})=-\frac{\operatorname{Im}G_{00}}{\pi}=0.270\ \text{states per eV and spin direction}.
\end{equation}
Equation \eqref{eq:flux} gives the same value. The number belongs to the model with the assumed hopping integrals and band edges.